\section*{Why elastic scattering gives a finite mobility without removing Joule heat}

\section{The difficulty}

A current driven by a field $F$ delivers the power $e\mu F^2$ to each electron. An elastic collision takes no energy from the electron, so a model with purely elastic scattering has nowhere to put this power. Two errors follow if the orders in $F$ are not kept apart. One is to reject the elastic mobility as inconsistent and add an inelastic process merely to make the low-field current finite. The other is to run an elastic-only simulation at fixed field until it ``settles''. The energy never settles, and if the collision time depends on speed, the mobility read from the run depends on its length.

The resolution is that the current is of first order in $F$ and the heating of second order. In an elastic model, momentum loss alone fixes the linear response; energy loss is needed to hold a steady state at nonzero field.

\section{Model and conservation laws}

Consider nondegenerate electrons of mass $m$ in one isotropic parabolic band. At $t=0$ they have the Maxwell distribution $M(v)$ at lattice temperature $T$, and a uniform field is switched on. Let $z$ point along the force, $e>0$, and $a=eF/m$. With isotropic elastic scattering at rate $\nu(v)=1/\tau(v)$,
\begin{equation}
\frac{\partial f}{\partial t}+a\frac{\partial f}{\partial v_z}=-\nu(v)\,(f-\bar f),\qquad \int f\,d^3v=1,
\label{eq:bte}
\end{equation}
where $\bar f(v,t)$ is the average of $f$ over directions at fixed speed. Electrons leave each direction at rate $\nu$ and return spread evenly over the same energy shell.

For any function $\phi(v)$ of speed alone, $\int\phi\,\nu(f-\bar f)\,d^3v=0$, because the average of $f-\bar f$ over directions vanishes. With $\phi=1$ and $\phi=mv^2/2$, collisions conserve number and energy. The velocity component $v_z$ is not a function of speed, and it is lost.

At $F=0$ any isotropic $f(v)$ is stationary under \eqref{eq:bte}. Elastic scattering therefore does not select $T$; here the initial state supplies it.

\section{First order: a current and no heating}

Write $f=M+f_1+f_2+\dots$, with $f_n$ of order $F^n$. Let $\theta$ be the angle between $\mathbf v$ and $z$. Since $\partial M/\partial v_z=\cos\theta\,dM/dv$, the first-order terms give
\begin{equation}
\frac{\partial f_1}{\partial t}+a\cos\theta\,\frac{dM}{dv}=-\nu\,(f_1-\bar f_1).
\end{equation}
Averaging over directions removes both the field term and the collision term. Hence $\partial\bar f_1/\partial t=0$, and $\bar f_1=0$ because it starts at zero. The mean energy depends only on $\bar f$, so it has no first-order change, and no energy sink is required at this order.

What remains is a relaxation equation at each speed. Using $dM/dv=-(mv/k_BT)M$, its solution is
\begin{equation}
f_1=\frac{a m v\tau}{k_BT}\cos\theta\,M\left(1-e^{-t/\tau}\right).
\label{eq:f1}
\end{equation}
Let $\langle\cdot\rangle_0$ be the average over $M$. The average of $\cos^2\theta$ is $1/3$, and $k_BT=m\langle v^2\rangle_0/3$, so
\begin{equation}
\langle v_z\rangle=\int v\cos\theta\,f_1\,d^3v
=\frac{a}{\langle v^2\rangle_0}\left\langle v^2\tau\left(1-e^{-t/\tau}\right)\right\rangle_0 .
\label{eq:drift}
\end{equation}
After the start-up this equals $\mu F$, with
\begin{equation}
\mu=\frac{e}{m}\,\frac{\langle v^2\tau\rangle_0}{\langle v^2\rangle_0}.
\label{eq:mu}
\end{equation}
The mobility is finite whenever $\langle v^2\tau\rangle_0$ is finite.

Static short-range disorder gives a simple case. Its scattering rate is proportional to the density of final states at the electron's energy, which grows as $v$. Then $\tau=\ell/v$ with a constant mean free path $\ell$. Inserting $\langle v\rangle_0=\sqrt{8k_BT/\pi m}$ and $\langle v^2\rangle_0=3k_BT/m$,
\begin{equation}
\mu=\frac{e\ell}{m}\,\frac{m}{3k_BT}\sqrt{\frac{8k_BT}{\pi m}}
=\frac{4e\ell}{3\sqrt{2\pi m k_BT}} .
\label{eq:mul}
\end{equation}
The collision time diverges for slow electrons, but $\langle v^2\tau\rangle_0=\ell\langle v\rangle_0$ is finite.

If elastic scattering favours some angles, the argument survives. A rotationally invariant elastic process can only multiply a function $g(v)\cos\theta$ by a decay rate. That rate, the momentum relaxation rate, replaces $\nu$ in \eqref{eq:f1}, and $\bar f_1$ is still zero.

\section{Second order: where the heat goes}

Multiply \eqref{eq:bte} by $mv^2/2$ and integrate. The collision term vanishes, and integration by parts moves the derivative onto the energy:
\begin{equation}
\frac{d\langle E\rangle}{dt}=-a\int\frac{mv^2}{2}\frac{\partial f}{\partial v_z}\,d^3v
=a m\langle v_z\rangle=eF\langle v_z\rangle .
\label{eq:energy}
\end{equation}
This balance holds at any field in the model. Since $\langle v_z\rangle$ begins at order $F$, the power begins at order $F^2$. Symmetry agrees: reversing the field reverses the drift but leaves the energy unchanged, so the energy cannot contain a term linear in $F$.

Insert \eqref{eq:drift} and integrate in time, using $\int_0^t(1-e^{-t'/\tau})dt'=t-\tau(1-e^{-t/\tau})$. Once the exponential has died out,
\begin{equation}
\Delta E=e\mu F^2\,(t-t_d),\qquad t_d=\frac{\langle v^2\tau^2\rangle_0}{\langle v^2\tau\rangle_0}.
\label{eq:gain}
\end{equation}
For constant $\ell$ the delay is $t_d=\ell/\langle v\rangle_0$. It is the time needed to build up the drift.

The heating becomes large after
\begin{equation}
t_h=\frac{3k_BT}{2e\mu F^2}.
\end{equation}
With the mean momentum time $\tau_m=\mu m/e$ and the drift speed $u=\mu F$, we have $e\mu F^2\tau_m=mu^2$, so
\begin{equation}
\frac{t_h}{\tau_m}=\frac{3k_BT}{2mu^2}.
\label{eq:window}
\end{equation}
If the drift is slow compared with the thermal speed, there is a long interval $t_d\ll t\ll t_h$ in which the current is steady and the heating small. Lowering $F$ lengthens this interval without limit.

These orders were tested on a numerical solution of \eqref{eq:bte} with $\tau=\ell/v$. Doubling $eF\ell/k_BT$ from 0.002 to 0.004 gave growth exponents of 0.9998 for the drift and 1.9999 for the energy gain. The mobility was 0.53189 in units of $e\ell/\sqrt{mk_BT}$, against 0.53192 from \eqref{eq:mul}.

\subsection{Resistance without cooling}

A resistor must produce entropy, and elastic collisions do so although they remove no energy. For $s=-k_B\int f\ln f\,d^3v$ per electron, the collision term contributes
\begin{equation}
\dot s_c=k_B\int\nu\,(f-\bar f)\ln f\,d^3v
=k_B\int\nu\,(f-\bar f)(\ln f-\ln\bar f)\,d^3v\ \ge 0 .
\end{equation}
Subtracting $\ln\bar f$ changes nothing, because it is a function of speed; the two brackets then have the same sign. To leading order $\ln f=\ln M+f_1/M$, and $\ln M$ drops out for the same reason. With the steady form of \eqref{eq:f1},
\begin{align}
\dot s_c&=k_B\int\nu\frac{f_1^2}{M}\,d^3v
=k_B\left(\frac{am}{k_BT}\right)^2\frac{\langle v^2\tau\rangle_0}{3}\nonumber\\
&=k_B\left(\frac{eF}{k_BT}\right)^2\frac{\mu k_BT}{e}=\frac{e\mu F^2}{T}.
\end{align}
The third form uses $\langle v^2\tau\rangle_0=3\mu k_BT/e$, which is \eqref{eq:mu} rearranged. Ordered motion along $z$ is turned into random motion at the same energy. The Joule heat stays in the electrons.

\section{Why the order of limits matters}

At fixed $F$ the second-order heating accumulates. While the field changes the velocity little over one free path, $f\approx\bar f+g\cos\theta$ with $g=-a\tau\,\partial\bar f/\partial v$. Average \eqref{eq:bte} over directions. From
\begin{equation}
\frac{\partial(g\cos\theta)}{\partial v_z}=\cos^2\theta\,\frac{\partial g}{\partial v}+\sin^2\theta\,\frac{g}{v},
\end{equation}
whose average is $\frac13\partial g/\partial v+\frac23 g/v=(3v^2)^{-1}\partial(v^2g)/\partial v$, it follows that
\begin{equation}
\frac{\partial\bar f}{\partial t}=\frac{a^2}{3v^2}\frac{\partial}{\partial v}\left(v^2\tau\frac{\partial\bar f}{\partial v}\right).
\label{eq:diff}
\end{equation}
Electrons diffuse in speed, with a coefficient proportional to $F^2$, and nothing returns them to $M$.

For $\tau=\ell/v$ try $\bar f\propto t^{-1}\exp(-v^3/ct)$. The two sides of \eqref{eq:diff}, divided by $\bar f$, are
\begin{equation}
-\frac1t+\frac{v^3}{ct^2}\qquad\text{and}\qquad
\frac{a^2\ell}{3}\left(-\frac{9}{ct}+\frac{9v^3}{c^2t^2}\right),
\end{equation}
which agree if $c=3a^2\ell$. In the variable $w=v^{3/2}$, \eqref{eq:diff} becomes
\begin{equation}
\frac{\partial\bar f}{\partial t}=\frac{3a^2\ell}{4}\,\frac1w\frac{\partial}{\partial w}\left(w\frac{\partial\bar f}{\partial w}\right),
\end{equation}
which is ordinary radial diffusion in two dimensions. A localised initial distribution, such as $M$, therefore approaches this Gaussian in $w$ at late times. In this state $v^3/ct$ is exponentially distributed with mean one, since $v^2dv$ is proportional to $d(v^3)$. Therefore $\langle v^n\rangle=(ct)^{n/3}\,\Gamma(1+n/3)$ for $n>-3$. In particular,
\begin{equation}
\langle v^2\rangle=\Gamma(5/3)\,(3a^2\ell t)^{2/3}.
\end{equation}
The drift follows from $g$ after one integration by parts:
\begin{equation}
\langle v_z\rangle=-\frac{a\ell}{3}\int_0^\infty4\pi v^2\frac{\partial\bar f}{\partial v}\,dv
=\frac{2a\ell}{3}\left\langle\frac1v\right\rangle\propto t^{-1/3}.
\label{eq:late}
\end{equation}
For constant $\ell$ the elastic-only mobility at fixed field thus falls towards zero, while at fixed time it tends to a finite value as $F\to0$. Linear mobility means $F\to0$ first and $t\to\infty$ second.

The late law was tested by following 30\,000 simulated electrons with $eF\ell/k_BT=0.3$. They started in the late form at $t=100$ and ran to $t=200$, in units of $\ell/\sqrt{k_BT/m}$. The final $\langle v^2\rangle$ and $\langle1/v\rangle$ were 1.004 and 0.999 times the predicted values.

\section{What weak cooling changes}

Add $-(\bar f-M)/\tau_e$ to the right side of \eqref{eq:bte}. It acts on the isotropic part alone. At first order $\bar f_1$ is still zero, so \eqref{eq:mu} is unchanged and does not contain $\tau_e$. The energy balance becomes
\begin{equation}
\frac{d\langle E\rangle}{dt}=eF\langle v_z\rangle-\frac{\Delta E}{\tau_e},
\qquad \Delta E_{\rm steady}\simeq e\mu F^2\tau_e .
\label{eq:steady}
\end{equation}
A steady state now exists, and linear response is accurate when $e\mu F^2\tau_e\ll k_BT$. Slower cooling narrows the range of linear fields but leaves the zero-field mobility as it was.

The first correction to the mobility depends on the shape of $\bar f$. The single-time term above does not keep a Maxwell form, and for constant $\ell$ its correction is about 2.4 times the estimate that follows in the limit of vanishing field, and about twice that estimate once it reaches a few tenths of a per cent. If the electrons keep a Maxwell form, their temperature rises by $\Delta T=2\Delta E/3k_B$. For constant $\ell$, \eqref{eq:mul} gives $\mu\propto T^{-1/2}$, hence
\begin{equation}
\frac{\Delta\mu}{\mu}\simeq-\frac{\Delta T}{2T}=-\frac{e\mu F^2\tau_e}{3k_BT}.
\label{eq:dmu}
\end{equation}

\section{Example: a cryogenic InGaAs layer}

Take bulk In$_{0.53}$Ga$_{0.47}$As at 40~K, with rough parameters $m=0.041\,m_e$, $\ell=1000$~nm and $10^{14}$ electrons per cm$^3$. The random placement of In and Ga is static, so it scatters elastically. Here $k_BT=3.447$~meV and $v_T=\sqrt{k_BT/m}=1.216\times10^5$~m/s. Equation \eqref{eq:mul} can be written
\begin{equation}
\mu=0.532\,\frac{\ell v_T}{k_BT/e}
=0.532\,\frac{10^{-6}\times1.216\times10^5}{3.447\times10^{-3}}\ \frac{\rm m^2}{\rm V\,s},
\end{equation}
which is 18.8~m$^2$/Vs, or $1.88\times10^5$~cm$^2$/Vs. The momentum time is $\tau_m=4.37$~ps.

At 2~V/cm the power per electron is $18.77\times200^2=7.51\times10^5$~eV/s, or 0.751~$\mu$eV/ps. Gaining another $3k_BT/2$ would take $t_h=6.89$~ns, about 1600 momentum times. The delay $t_d$ is 5.15~ps, so 100~ps lies well inside the linear interval. The elastic-only numerical solution at that time is:
\begin{center}
\begin{tabular}{ccc}
$F$ (V/cm) & drift (cm/s) & energy gain ($\mu$eV)\\
0.5 & $9.374\times10^4$ & 4.45\\
1.0 & $1.871\times10^5$ & 17.78\\
2.0 & $3.711\times10^5$ & 70.85
\end{tabular}
\end{center}
Each doubling of the field nearly doubles the drift and nearly quadruples the gain. Equation \eqref{eq:gain} predicts $0.751\times(100-5.15)=71.2$~$\mu$eV for the last row. The drift there is 1.1\% below the linear value of $3.753\times10^5$~cm/s; at 1~V/cm the shortfall is 0.3\%. The shortfall grows nearly fourfold when the field doubles, as expected for a correction of relative order $F^2$.

If the elastic model were followed to 100~ns at 2~V/cm, the late law would give a mean energy of 38.4~meV and 0.34 of the linear mobility. A real layer would not get there, because that energy exceeds the optical phonon energy $\hbar\omega=34$~meV.

\subsection{Rare phonons carry the heat away}

Let $R$ be the mean rate of optical phonon absorption per electron. For the polar coupling in this material, $R\tau_m=0.133\%$, so $R=3.0\times10^8$~s$^{-1}$: one absorption in about 3.3~ns.

To find the cooling, pair absorption from energy $E$ with emission from $E+\hbar\omega$. Both have the same matrix element and densities of states. For electrons at temperature $T_e$ and phonons at $T$ with occupation $N$, the emission-to-absorption ratio is
\begin{equation}
\frac{N+1}{N}e^{-\hbar\omega/k_BT_e}
=\exp\left(\frac{\hbar\omega}{k_BT}-\frac{\hbar\omega}{k_BT_e}\right)
\simeq1+\frac{\hbar\omega}{k_BT}\frac{\Delta T}{T}.
\end{equation}
The net loss is $\hbar\omega R$ times the excess of this ratio over one. Dividing by $\Delta E=\frac32k_B\Delta T$,
\begin{equation}
\frac1{\tau_e}=\frac23\left(\frac{\hbar\omega}{k_BT}\right)^2R .
\end{equation}
With $\hbar\omega/k_BT=9.86$ this gives $\tau_e\approx51$~ps. In this estimate rare events suffice because each net emission removes 34~meV, whereas the steady excess per electron would be $0.751\times50.8=38$~$\mu$eV. The temperature rise would be about 0.3~K, and \eqref{eq:dmu} would lower the mobility by about 0.4\%.

The Maxwell form is the weak point of this estimate. Only a fraction $2\sqrt{\hbar\omega/\pi k_BT}\,e^{-\hbar\omega/k_BT}\approx2\times10^{-4}$ of the electrons lie above $\hbar\omega$. In equilibrium these few make all the emissions, which balance the absorptions at rate $R$ per electron of the whole population. Each of them therefore emits within about $2\times10^{-4}/R$, less than a picosecond. To maintain the Maxwell form, electron--electron collisions would have to refill these states faster than that. The Coulomb scattering time from ionised donors of equal density is 30~ps, which suggests that they cannot. The states above $\hbar\omega$ then hold fewer electrons than assumed, and the net emission is weaker. The value of 51~ps is therefore a lower estimate of $\tau_e$. If collisions restore the Maxwell form in 30~ps, a steady-state solution with the same phonon rates gives a temperature rise of about 7~K at 2~V/cm, not 0.3~K.

With no such redistribution, optical phonons alone do not give a linear steady state. An electron that absorbs a phonon and then emits one returns to its starting energy, so these events do not restore $M$ among the slow electrons. The field slowly carries electrons up to $\hbar\omega$, where emission returns them to near zero energy. For constant $\ell$, a steady flow in \eqref{eq:diff} requires $E\,d\bar f/dE$ to be constant. Neglecting the few electrons above $\hbar\omega$, this gives $\bar f\propto\ln(\hbar\omega/E)$. The mean energy is then $9\hbar\omega/25=12.2$~meV, against 5.2~meV in equilibrium, and the mobility is about 0.63 of its linear value, however weak the field. Electron--electron collisions or acoustic phonons are needed to restore the slow electrons to $M$ as $F\to0$. Acoustic phonons do this slowly: if they are the only such process, a steady-state solution with deformation-potential coupling gives about 0.64 of the linear mobility at 2~V/cm, and 0.99 only at 0.05~V/cm.

\subsection{How close this is to a real layer}

The assumed path corresponds to an effective alloy potential of 0.93~eV, a parameter that is not sharply known. The assumed purity is high. In a more heavily doped layer, or one confined in a quantum well, \eqref{eq:mul} does not apply as it stands.

Even here, ionised donors are the largest omission sized. Alone they would give $1.28\times10^6$~cm$^2$/Vs, and adding inverse mobilities would predict a 13\% reduction. Combining the rates at each energy gives 30\%, or about $1.3\times10^5$~cm$^2$/Vs, in the Born approximation. The simple sum fails because Coulomb scattering is strongest for slow electrons, which have the longest collision times in the alloy. This changes the number but not the argument, since Coulomb scattering from fixed donors is also elastic.

The other effects sized are smaller. Acoustic phonons add 2.1\% to the scattering rate, nonparabolicity raises the mass by about 1.3\% and lowers the mobility by a few per cent, because the density of final states also rises, and the degeneracy parameter is about 0.35\%, which lowers the mobility by only about 0.14\%. Piezoelectric scattering is not included; with an assumed piezoelectric constant of 0.1~C/m$^2$ and shear modulus of 40~GPa it would lower the alloy-limited mobility by about 5\%. Electron--electron collisions are also left out of the mobility. They conserve total momentum but share it among electrons of different speed, which lowers the mobility when $\tau$ depends on speed. For constant $\ell$ the reduction is about 2\% if they act in 30~ps, and 12\% in the limit of very frequent collisions.

\section{Consequences for practice}

\begin{itemize}
\item For a low-field mobility, solve the first-order equation with the lattice temperature as input. Elastic processes may be used alone if they dominate momentum loss; no energy sink is needed.
\item In an elastic-only simulation at finite field, read the drift well after $t_d$ but at a small fraction of $t_h$, then halve the field and read it at the same time. For constant $\ell$ the mobility is already 7\% low at $0.1\,t_h$. A mobility that still changes with run time after the start-up signals accumulated heating.
\item For a steady state at finite field, include an inelastic process even if it contributes little to momentum loss. In the example, optical phonon absorption occurs at only 0.13\% of the momentum-loss rate, yet optical phonons limit the heating. To recover the linear mobility as $F\to0$, also include a process that restores the energy distribution of the slow electrons.
\item Where a single time $\tau_e$ describes the return to $M$ at all energies, judge linearity by $e\mu F^2\tau_e/k_BT$. The optical phonons of the example do not meet this condition: 51~ps would give a ratio of only 1\%, yet with these phonons alone the steady mobility is about 37\% below its linear value. A high mobility and slow cooling lower the field at which heating matters.
\end{itemize}

The numerical output below lists the main inputs and results of the example, but not every estimate quoted for the neglected effects and the steady states.

\section*{Values computed for the example and the checks}
\begin{verbatim}
test: scaled mobility, kinetic solution 0.53189, formula 0.53192
test: field order of drift 0.9998, of energy gain 1.9999
test: entropy rate / (Joule power/T) = 1.00002
test: Monte Carlo / late law, <v^2> 1.0042, <1/v> 0.9992
input: temperature 40 K, mass 0.041 m_e, path 1000 nm
input: electron density 1.0e+14 cm^-3, gap 0.8 eV
input: optical phonon 34 meV
input: dielectric constants static 13.9, high-frequency 11.6
input: deformation potential 7.0 eV, modulus 120 GPa
alloy potential implied by the path: 0.93 eV
thermal energy kT: 3.447 meV
thermal speed sqrt(kT/m): 1.216e+07 cm/s
linear mobility: 1.877e+05 cm2/Vs = 18.77 m2/Vs
momentum relaxation time mu m/e: 4.37 ps
main field: 2.0 V/cm
energy from field over one path: 0.200 meV
linear drift speed at main field: 3.753e+05 cm/s
Joule power per electron: 0.751 ueV/ps
time to gain 3kT/2 at that power: 6.89 ns
start-up delay of heating: 5.15 ps
elastic-only kinetic solution after 100 ps:
  field 0.5 V/cm: drift 9.3744e+04 cm/s, gain 4.45 ueV
  field 1.0 V/cm: drift 1.8708e+05 cm/s, gain 17.78 ueV
  field 2.0 V/cm: drift 3.7109e+05 cm/s, gain 70.85 ueV
second-order formula for gain at main field: 71.19 ueV
elastic-only late law at 100 ns: mean energy 38.4 meV
elastic-only late law: mobility / linear mobility = 0.341
optical-phonon energy relaxation time (Maxwell form): 50.8 ps
steady excess energy with that cooling: 38.1 ueV
steady electron temperature rise: 0.295 K
mobility change from that rise (T^-1/2): -0.37 percent
neglected: optical absorption rate x tau_m = 0.133 percent
neglected: impurity-only mobility 1.28e+06 cm2/Vs
neglected: impurity-only momentum time 30 ps
neglected: impurities change mobility by -29.7 percent
neglected: acoustic / alloy scattering rate 2.08 percent
neglected: nonparabolic mass rise about 1.29 percent
neglected: degeneracy correction about 0.35 percent
\end{verbatim}
